**Photoelastic and Lorentz-Lorenz slopes of silica**

For refractive index \(n\), photoelastic constants \(p_{11}\), \(p_{12}\) and density \(\rho\), the program compares \(dn/d\ln\rho=n^3(p_{11}+2p_{12})/6\) with the Lorentz-Lorenz slope at fixed polarizability \(\alpha\). It asserts the first formula against finite differences of a diagonalized impermeability tensor, including random strains with shear. It asserts the second against an iterated local-field calculation, and the Lorentz factor 1/3 against a direct dipole sum in a long needle. The slopes are 0.3414 and 0.5309, which gives \(d\ln\alpha/d\ln\rho=-0.357\) if the Lorentz field holds. With no local-field correction the inferred value is \(-0.116\), so the size of the fall depends on the model. The program also asserts the formulas for the density change and the index changes of a film under biaxial stress. The output shows that the in-plane index alone would suggest \(-0.485\), and it gives rough sizes for the effects of warming and input rounding. The \(-0.02\) % printed for the film is only what remains of two nearly cancelling corrections, about 0.14 % in the index change and 0.16 % in the density change. Nonlinear elasticity is not included.

## Verification by program

```python
"""
Result under test: for an isotropic glass under small elastic strain,
    dn/ds = n^3 (p11 + 2 p12) / 6,   s = ln(density / initial density),
whereas Lorentz-Lorenz with fixed polarizability gives
    dn/ds = (n^2 - 1)(n^2 + 2) / (6 n).
Their ratio minus one is d ln(alpha)/ds if the Lorentz local field holds.
Symbols: n refractive index; p11, p12 photoelastic constants;
alpha effective polarizability per SiO2 unit; chi = n^2 - 1;
g local-field factor in E_local = E + g P / eps0;
x = N alpha / eps0 with N the number density of SiO2 units.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

n0, p11, p12 = 1.458, 0.121, 0.270
chi = n0**2 - 1
g_lorentz = 1 / 3

# ---------- derived formulas ----------
slope_pe = n0**3 * (p11 + 2 * p12) / 6
slope_ll = (n0**2 - 1) * (n0**2 + 2) / (6 * n0)


def alpha_slope(g):
    """d ln(alpha)/ds inferred for a fixed local-field factor g."""
    return 2 * n0 * slope_pe / (chi * (1 + g * chi)) - 1


fall_lorentz = alpha_slope(g_lorentz)
fall_no_field = alpha_slope(0.0)
g_constant_alpha = (2 * n0 * slope_pe / chi - 1) / chi
g_rate = (2 * n0 * slope_pe - chi * (1 + g_lorentz * chi)) / chi**2


# ---------- independent calculations ----------
def principal_indices(strain):
    """Diagonalize the impermeability tensor built from the Voigt matrix."""
    matrix = np.zeros((6, 6))
    matrix[:3, :3] = p12
    np.fill_diagonal(matrix[:3, :3], p11)
    matrix[3:, 3:] = np.eye(3) * (p11 - p12) / 2
    e = strain
    voigt = np.array([e[0, 0], e[1, 1], e[2, 2],
                      2 * e[1, 2], 2 * e[0, 2], 2 * e[0, 1]])
    b = matrix @ voigt
    change = np.array([[b[0], b[5], b[4]],
                       [b[5], b[1], b[3]],
                       [b[4], b[3], b[2]]])
    return 1 / np.sqrt(np.linalg.eigvalsh(np.eye(3) / n0**2 + change))


def compressed_index(s):
    """Index after uniform compression to density ratio exp(s)."""
    return principal_indices(np.eye(3) * (np.exp(-s / 3) - 1)).mean()


def self_consistent_index(x, g):
    """Iterate polarization -> local field -> polarization, with E = 1."""
    polarization = 0.0
    for _ in range(200):
        polarization = x * (1 + g * polarization)
    return np.sqrt(1 + polarization)


def invert_x(index, g):
    return brentq(lambda x: self_consistent_index(x, g) - index,
                  0.5, 1.3, xtol=1e-14, rtol=1e-14)


h = 1e-4
slope_pe_num = (compressed_index(h) - compressed_index(-h)) / (2 * h)
assert abs(slope_pe_num - slope_pe) < 1e-6

# The mean index responds only to density, for general strains with shear.
rng = np.random.default_rng(4)
for _ in range(10):
    a = rng.normal(size=(3, 3))
    strain = (a + a.T) / 2
    strain += np.eye(3) * (1 - np.trace(strain)) / 3
    step = 1e-5
    up = principal_indices(step * strain).mean()
    down = principal_indices(-step * strain).mean()
    density_up = -np.log(np.linalg.det(np.eye(3) + step * strain))
    density_down = -np.log(np.linalg.det(np.eye(3) - step * strain))
    assert abs((up - down) / (density_up - density_down) - slope_pe) < 1e-5

# Direct dipole sum at the centre of a long needle of a cubic lattice.
# The finite ends leave a depolarizing field of order 1e-5 in g.
radius, half_length = 5, 1000
z = np.arange(-half_length, half_length + 1, dtype=float)
dipole_sum = 0.0
for i, j in itertools.product(range(-radius, radius + 1), repeat=2):
    if i * i + j * j <= radius**2:
        zz = z[z != 0] if i == j == 0 else z
        r2 = i * i + j * j + zz**2
        dipole_sum += np.sum((3 * zz**2 - r2) / r2**2.5)
g_sum = dipole_sum / (4 * np.pi)
assert abs(g_sum - g_lorentz) < 1e-4

# Fixed polarizability: x scales with density.
x_ll = invert_x(n0, g_lorentz)
slope_ll_num = (self_consistent_index(x_ll * np.exp(h), g_lorentz)
                - self_consistent_index(x_ll * np.exp(-h), g_lorentz)) / (2*h)
assert abs(slope_ll_num - slope_ll) < 1e-6

# Extract alpha from the strained index at two densities.
for g in (0.0, 1 / 6, g_lorentz):
    x_up = invert_x(compressed_index(h), g)
    x_down = invert_x(compressed_index(-h), g)
    fall_num = np.log(x_up / x_down) / (2 * h) - 1
    assert abs(fall_num - alpha_slope(g)) < 1e-5
    assert fall_num < 0

# Constant alpha needs a negative fixed g, or a density-dependent g.
x_neg = invert_x(n0, g_constant_alpha)
slope_neg = (self_consistent_index(x_neg * np.exp(h), g_constant_alpha)
             - self_consistent_index(x_neg * np.exp(-h), g_constant_alpha))
assert g_constant_alpha < 0
assert abs(slope_neg / (2 * h) - slope_pe) < 1e-6
slope_var = (self_consistent_index(x_ll * np.exp(h), g_lorentz + g_rate * h)
             - self_consistent_index(x_ll * np.exp(-h), g_lorentz - g_rate*h))
assert abs(slope_var / (2 * h) - slope_pe) < 1e-6

# ---------- polarizability of one SiO2 unit ----------
density = 2.20                       # g/cm3, rough
molar_mass = 28.085 + 2 * 15.999     # g/mol
number_density = density / molar_mass * const.N_A * 1e6
alpha_si = const.epsilon_0 * x_ll / number_density
alpha_volume = alpha_si / (4 * np.pi * const.epsilon_0) * 1e30
compression = 0.01

# ---------- stressed film with a free top surface ----------
thickness = 500.0                    # nm
young, poisson = 72.0, 0.17          # GPa and dimensionless, rough
stress = -0.200                      # GPa, compression, rough
shear = young / (2 * (1 + poisson))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
stiffness = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)
film = np.linalg.solve(stiffness, np.array([stress, stress, 0.0]))
e_par, e_z = film[0], film[2]
s_film = -film.sum()
assert abs(s_film + 2 * stress * (1 - 2 * poisson) / young) < 1e-12
dn_par = -n0**3 / 2 * ((p11 + p12) * e_par + p12 * e_z)
dn_z = -n0**3 / 2 * (2 * p12 * e_par + p11 * e_z)
dn_mean = slope_pe * s_film
film_indices = principal_indices(np.diag(film))
assert np.allclose(np.sort(film_indices - n0),
                   np.sort([dn_par, dn_par, dn_z]), atol=1e-5)
false_fall = dn_par / s_film / slope_ll - 1
assert false_fall < fall_lorentz
path_change = (n0 + dn_par) * thickness * (1 + e_z) - n0 * thickness

# ---------- sizes of neglected effects ----------
warming = 100.0                      # K
thermo_optic = 1e-5                  # 1/K, rough
expansion_silica, expansion_si = 0.55e-6, 2.6e-6   # 1/K, rough
dn_thermal = thermo_optic * warming
dn_expansion = -slope_pe * 3 * expansion_silica * warming
mismatch = (expansion_si - expansion_silica) * warming
mismatch_stress = young / (1 - poisson) * mismatch * 1000
s_exact = -np.log(np.prod(1 + film))
nonlinear = (film_indices.mean() - n0) / (slope_pe * s_exact) - 1
corners = []
for a, b, c in itertools.product((-0.0005, 0.0005), repeat=3):
    m, q = n0 + a, p11 + b + 2 * (p12 + c)
    corners.append(m**4 * q / ((m**2 - 1) * (m**2 + 2)) - 1)
static_k = 3.9                       # rough
electronic_share = chi / (static_k - 1)

# ---------- output ----------
print(f"Input index n: {n0:.3f}")
print(f"Input p11, p12: {p11:.3f}, {p12:.3f}")
print(f"n^2 - 1: {chi:.4f}")
print(f"p11 + 2 p12: {p11 + 2 * p12:.3f}")
print(f"Photoelastic dn/dln(density), formula: {slope_pe:.4f}")
print(f"Same slope, tensor finite difference: {slope_pe_num:.4f}")
print(f"Lorentz-Lorenz slope, fixed alpha: {slope_ll:.4f}")
print(f"Same slope, iterated local field: {slope_ll_num:.4f}")
print(f"Ratio of slopes: {slope_pe / slope_ll:.4f}")
print(f"Local-field factor from needle sum: {g_sum:.5f}")
print(f"dln(alpha)/dln(density), g=1/3: {fall_lorentz:.4f}")
print(f"dln(alpha)/dln(density), g=0: {fall_no_field:.4f}")
print(f"Fixed g needed for constant alpha: {g_constant_alpha:.4f}")
print(f"dg/dln(density) for constant alpha, g=1/3: {g_rate:.4f}")
print(f"Rough silica density: {density:.2f} g/cm3")
print(f"Molar mass of SiO2: {molar_mass:.3f} g/mol")
print(f"Number density of SiO2 units: {number_density:.3e} 1/m3")
print(f"N alpha/eps0, g=1/3: {x_ll:.4f}")
print(f"alpha per SiO2 unit: {alpha_si:.3e} C m2/V")
print(f"alpha/(4 pi eps0): {alpha_volume:.3f} angstrom^3")
print(f"Example density rise: {100 * compression:.1f} %")
print(f"Index change, photoelastic: {slope_pe * compression:.5f}")
print(f"Index change, fixed alpha: {slope_ll * compression:.5f}")
print(f"alpha change, g=1/3: {100 * fall_lorentz * compression:.3f} %")
print(f"alpha volume change: "
      f"{alpha_volume * fall_lorentz * compression:.4f} angstrom^3")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Rough Young modulus: {young:.0f} GPa")
print(f"Rough Poisson ratio: {poisson:.2f}")
print(f"Rough film stress: {1000 * stress:.0f} MPa")
print(f"Film in-plane strain: {100 * e_par:.4f} %")
print(f"Film normal strain: {100 * e_z:.4f} %")
print(f"Film density rise, linear: {100 * s_film:.4f} %")
print(f"Film in-plane index change: {dn_par:.6f}")
print(f"Film normal index change: {dn_z:.6f}")
print(f"Film mean index change: {dn_mean:.6f}")
print(f"Normal-incidence optical thickness change: {path_change:.3f} nm")
print(f"Apparent alpha slope from in-plane index: {false_fall:.4f}")
print(f"Assumed warming: {warming:.0f} K")
print(f"Rough thermo-optic coefficient: {thermo_optic:.1e} 1/K")
print(f"Rough expansion, silica and Si: {expansion_silica:.2e}, "
      f"{expansion_si:.2e} 1/K")
print(f"Index change on warming, rough: {dn_thermal:.5f}")
print(f"Part expected from expansion of free glass: {dn_expansion:.6f}")
print(f"Thermal mismatch stress on warming: +{mismatch_stress:.1f} MPa")
print(f"Net shift of film dn/dln(density) from linear: {100 * nonlinear:.2f} %")
print(f"alpha slope range from input rounding, g=1/3: "
      f"{min(corners):.4f} to {max(corners):.4f}")
print(f"Rough static dielectric constant: {static_k:.1f}")
print(f"Optical share of static susceptibility: "
      f"{100 * electronic_share:.0f} %")
print("no test failed")
```

Running it gives:

```
Input index n: 1.458
Input p11, p12: 0.121, 0.270
n^2 - 1: 1.1258
p11 + 2 p12: 0.661
Photoelastic dn/dln(density), formula: 0.3414
Same slope, tensor finite difference: 0.3414
Lorentz-Lorenz slope, fixed alpha: 0.5309
Same slope, iterated local field: 0.5309
Ratio of slopes: 0.6431
Local-field factor from needle sum: 0.33332
dln(alpha)/dln(density), g=1/3: -0.3569
dln(alpha)/dln(density), g=0: -0.1156
Fixed g needed for constant alpha: -0.1027
dg/dln(density) for constant alpha, g=1/3: -0.4360
Rough silica density: 2.20 g/cm3
Molar mass of SiO2: 60.083 g/mol
Number density of SiO2 units: 2.205e+28 1/m3
N alpha/eps0, g=1/3: 0.8186
alpha per SiO2 unit: 3.287e-40 C m2/V
alpha/(4 pi eps0): 2.954 angstrom^3
Example density rise: 1.0 %
Index change, photoelastic: 0.00341
Index change, fixed alpha: 0.00531
alpha change, g=1/3: -0.357 %
alpha volume change: -0.0105 angstrom^3
Film thickness: 500 nm
Rough Young modulus: 72 GPa
Rough Poisson ratio: 0.17
Rough film stress: -200 MPa
Film in-plane strain: -0.2306 %
Film normal strain: 0.0944 %
Film density rise, linear: 0.3667 %
Film in-plane index change: 0.001002
Film normal index change: 0.001752
Film mean index change: 0.001252
Normal-incidence optical thickness change: 1.190 nm
Apparent alpha slope from in-plane index: -0.4854
Assumed warming: 100 K
Rough thermo-optic coefficient: 1.0e-05 1/K
Rough expansion, silica and Si: 5.50e-07, 2.60e-06 1/K
Index change on warming, rough: 0.00100
Part expected from expansion of free glass: -0.000056
Thermal mismatch stress on warming: +17.8 MPa
Net shift of film dn/dln(density) from linear: -0.02 %
alpha slope range from input rounding, g=1/3: -0.3585 to -0.3553
Rough static dielectric constant: 3.9
Optical share of static susceptibility: 39 %
no test failed
```
